\section*{The Thornber--Feynman velocity--field relation in a gate oxide}

\subsection*{1. Premises and conventions}

An electron in the conduction band of an oxide drifts in a field of magnitude $E$. The $x$ axis points along the force on the electron, so this force is $+eE$ with $e>0$, and the drift velocity is $\mathbf v=v\hat{\mathbf x}$. SI units are used, $\varepsilon_0$ is the vacuum permittivity, and $\beta=1/k_BT$. The derivation rests on five premises.

\begin{enumerate}
\item The band is parabolic and isotropic with mass $m$, and the field is uniform.
\item The electron couples linearly to harmonic longitudinal optical modes of a single frequency $\omega$. In a crystal volume $\mathcal V$ the coupling is of Fr\"ohlich form,
\begin{equation}
|M_{\mathbf q}|^2=\frac{B}{\mathcal V q^2},\qquad B=\frac{e^2\hbar\omega\,\kappa}{2\varepsilon_0},\qquad \kappa=\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s},
\end{equation}
where $\varepsilon_\infty$ and $\varepsilon_s$ are the relative permittivities above and below the mode frequency.
\item The state is steady: the mean momentum of the electron is constant, and two-time correlations depend on the time difference.
\item The modes are in equilibrium at temperature $T$ with occupation $N=1/(e^{\beta\hbar\omega}-1)$. The net emission rate is taken to second order in the explicit factors $M_{\mathbf q}$.
\item In that rate the electron follows a reference motion $\mathbf r(t)=\mathbf v t+\boldsymbol\xi(t)$. The fluctuation $\boldsymbol\xi$ belongs to an isotropic quadratic Hamiltonian and is in thermal equilibrium at $T$ in the frame that moves with $\mathbf v$.
\end{enumerate}

Premise 5 fixes the temperature of the random motion. The field then follows from momentum balance alone, and no separate energy balance is imposed.

\subsection*{2. Force balance}

The Hamiltonian is
\begin{equation}
H=\frac{p^2}{2m}-eEx+\sum_{\mathbf q}\hbar\omega\, b^\dagger_{\mathbf q}b_{\mathbf q}+\sum_{\mathbf q}\left(J_{\mathbf q}+J^\dagger_{\mathbf q}\right),\qquad J_{\mathbf q}=M_{\mathbf q}b_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}.
\end{equation}
The Heisenberg equation for the momentum gives
\begin{equation}
\frac{dp_x}{dt}=eE-\sum_{\mathbf q} i q_x\left(J_{\mathbf q}-J^\dagger_{\mathbf q}\right).
\end{equation}
For the phonon number $n_{\mathbf q}=b^\dagger_{\mathbf q}b_{\mathbf q}$, the commutators $[b,b^\dagger b]=b$ and $[b^\dagger,b^\dagger b]=-b^\dagger$ give
\begin{equation}
\frac{dn_{\mathbf q}}{dt}=\frac{i}{\hbar}[H,n_{\mathbf q}]=\frac{i}{\hbar}\left(J_{\mathbf q}-J^\dagger_{\mathbf q}\right).
\end{equation}
The same combination stands in both equations. Eliminating it and setting $\langle dp_x/dt\rangle=0$ yields
\begin{equation}
eE=\sum_{\mathbf q}\hbar q_x R_{\mathbf q},\qquad R_{\mathbf q}=\left\langle\frac{dn_{\mathbf q}}{dt}\right\rangle .
\end{equation}
The field force equals the momentum that net phonon emission removes per unit time. Premises 4 and 5 have not entered yet.

\subsection*{3. Net emission rate}

Let the coupling act from the distant past. To first order in the coupling $W=\sum(J+J^\dagger)$, an operator $O$ whose unperturbed mean is zero acquires the mean
\begin{equation}
\langle O(t)\rangle=\frac{i}{\hbar}\int_{-\infty}^{t}ds\,\langle[W(s),O(t)]\rangle_0 .
\end{equation}
Insert $O=(i/\hbar)(J_{\mathbf q}-J_{\mathbf q}^\dagger)$. Equilibrium phonon averages keep the pairs $J_{\mathbf q}J^\dagger_{\mathbf q}$ and $J^\dagger_{\mathbf q}J_{\mathbf q}$ of the same mode, so
\begin{equation}
R_{\mathbf q}=\frac1{\hbar^2}\int_{-\infty}^{t}ds\,\left\langle[J_{\mathbf q}(t),J_{\mathbf q}^\dagger(s)]+[J_{\mathbf q}(s),J_{\mathbf q}^\dagger(t)]\right\rangle_0 .
\end{equation}
By stationarity the first commutator supplies positive time differences $\tau$ of one function and the second supplies negative ones. Together they form
\begin{equation}
R_{\mathbf q}=\frac1{\hbar^2}\int_{-\infty}^{\infty}d\tau\,\langle[J_{\mathbf q}(\tau),J^\dagger_{\mathbf q}(0)]\rangle_0 .
\end{equation}
The phonon averages are $\langle b(\tau)b^\dagger(0)\rangle=(N+1)e^{-i\omega\tau}$ and $\langle b^\dagger(0)b(\tau)\rangle=Ne^{-i\omega\tau}$.

For the electron average let $\xi$ be the component of $\boldsymbol\xi$ along $\mathbf q$. A quadratic Hamiltonian makes $[\xi(\tau),\xi(0)]$ a number and $\xi$ a Gaussian variable. With $A=iq\xi(\tau)$ and $C=-iq\xi(0)$, the identities $e^Ae^C=e^{A+C}e^{[A,C]/2}$ and $\langle e^{A+C}\rangle=e^{\langle(A+C)^2\rangle/2}$ give
\begin{equation}
\left\langle e^{i\mathbf q\cdot\mathbf r(\tau)}e^{-i\mathbf q\cdot\mathbf r(0)}\right\rangle=e^{i\mathbf q\cdot\mathbf v\tau}e^{-q^2D(\tau)},
\end{equation}
\begin{equation}
D(\tau)=\tfrac12\left\langle[\xi(\tau)-\xi(0)]^2\right\rangle-\tfrac12[\xi(\tau),\xi(0)] .
\end{equation}
In the term with $N$, replace $\tau$ by $-\tau$ and shift the time origin. The electron factor becomes $\langle e^{-i\mathbf q\cdot\mathbf r(\tau)}e^{i\mathbf q\cdot\mathbf r(0)}\rangle=e^{-i\mathbf q\cdot\mathbf v\tau}e^{-q^2D(\tau)}$. The force balance is now the Thornber--Feynman relation
\begin{equation}
eE=\sum_{\mathbf q}\frac{q_x|M_{\mathbf q}|^2}{\hbar}\int_{-\infty}^{\infty}d\tau\,e^{-q^2D(\tau)}\left[(N+1)e^{-i(\omega-\mathbf q\cdot\mathbf v)\tau}-Ne^{i(\omega-\mathbf q\cdot\mathbf v)\tau}\right].
\end{equation}
The drift enters through the Doppler-shifted frequency $\omega-\mathbf q\cdot\mathbf v$, and the random motion enters through $D$.

\subsection*{4. The function $D$}

For a free electron $\xi(\tau)=\xi(0)+p\tau/m$, with $\langle p^2\rangle=m/\beta$ for one component and $[p,\xi]=-i\hbar$. Therefore
\begin{equation}
D(\tau)=\frac{\tau^2}{2m\beta}+\frac{i\hbar\tau}{2m}.
\end{equation}
A reference that carries some of the lattice dressing binds the electron by a spring to a fictitious mass $M_f$, with relative frequency $\Omega_f$. The electron coordinate is the centre of mass plus the fraction $M_f/(m+M_f)$ of the relative coordinate. Adding the free and oscillator contributions gives
\begin{equation}
D(\tau)=\frac{\tau^2/\beta+i\hbar\tau}{2(m+M_f)}+\frac{\hbar M_f}{2m(m+M_f)\Omega_f}\left[\coth\frac{\beta\hbar\Omega_f}{2}\,(1-\cos\Omega_f\tau)+i\sin\Omega_f\tau\right].
\end{equation}
For $M_f\to0$ this returns the free form.

\subsection*{5. Detailed balance and the low-field limit}

Define
\begin{equation}
S(q,\Omega)=\int_{-\infty}^{\infty}d\tau\,e^{i\Omega\tau}e^{-q^2D(\tau)} .
\end{equation}
In the energy states $a,b$ of the reference Hamiltonian, with Boltzmann weights $p_a$, this is $2\pi\sum_{ab}p_a|\langle b|e^{-i\mathbf q\cdot\boldsymbol\xi}|a\rangle|^2\delta(\Omega-\omega_b+\omega_a)$. Exchanging $a$ and $b$ and using isotropy gives $S(q,-\Omega)=e^{-\beta\hbar\Omega}S(q,\Omega)$. Since $N+1=Ne^{\beta\hbar\omega}$, the relation becomes
\begin{equation}
eE=\frac1\hbar\sum_{\mathbf q}q_x|M_{\mathbf q}|^2\,N\,S(q,\omega-\mathbf q\cdot\mathbf v)\left(e^{\beta\hbar\mathbf q\cdot\mathbf v}-1\right).
\end{equation}
For $v>0$ the product $q_x(e^{\beta\hbar q_xv}-1)$ is never negative, so the lattice force opposes the drift. To first order in $v$,
\begin{equation}
eE=v\,\beta\sum_{\mathbf q}q_x^2|M_{\mathbf q}|^2\,N\,S(q,\omega).
\end{equation}
The ratio $v/E$ from this line is the Feynman--Hellwarth--Iddings--Platzman (FHIP) dc mobility for the same reference function $D$.

\subsection*{6. Reduced form for the free reference}

With the free $D$, the time integral is Gaussian:
\begin{equation}
S(q,\Omega)=\frac{\sqrt{2\pi m\beta}}{q}\exp\left[-\frac{m\beta}{2q^2}\left(\Omega-\frac{\hbar q^2}{2m}\right)^2\right].
\end{equation}
Introduce the scales
\begin{equation}
v_0=\sqrt{\frac{2\hbar\omega}{m}},\quad q_0=\frac{mv_0}{\hbar},\quad u=\frac v{v_0},\quad k=\frac q{q_0},\quad x=\beta\hbar\omega,
\end{equation}
and let $\mu$ be the cosine of the angle between $\mathbf q$ and $\mathbf v$. Then $\mathbf q\cdot\mathbf v=2\omega ku\mu$ and $\hbar q^2/2m=\omega k^2$. The mode sum is $\mathcal V/(4\pi^2)\int q^2dq\int d\mu$. Its factor $q^2$ cancels the $1/q^2$ of the coupling, and $q_x=q\mu$ cancels the $1/q$ of $S$. The remaining prefactor is $Bq_0\sqrt{2\pi m\beta}/(4\pi^2\hbar)$. With $v_0\sqrt{m\beta}=\sqrt{2x}$ it equals $F_*\sqrt{x/\pi}$, where
\begin{equation}
F_*=\frac{Bm}{2\pi\hbar^2}=\frac{e^2m\omega\kappa}{4\pi\varepsilon_0\hbar}=\kappa\,\frac m{m_e}\,\frac{\hbar\omega}{a_0}
\end{equation}
and $a_0$ is the Bohr radius. The velocity--field relation is thus $eE=F_*\,G(u,x)$ with
\begin{equation}
G=\sqrt{\frac x\pi}\int_0^\infty\! dk\int_{-1}^{1}\! d\mu\,\mu\left[(N+1)e^{-x(1-2ku\mu+k^2)^2/4k^2}-Ne^{-x(1-2ku\mu-k^2)^2/4k^2}\right].
\end{equation}

For small $u$, the low-field formula of Section 5 leaves the integral $\int_0^\infty k\,e^{-x(1-k^2)^2/4k^2}dk=e^{x/2}K_1(x/2)$, where $K_1$ is the modified Bessel function. With $Ne^{x/2}=1/[2\sinh(x/2)]$ and the angular integral $2/3$,
\begin{equation}
G\simeq s(x)\,u,\qquad s(x)=\frac{2x^{3/2}}{3\sqrt\pi}\,\frac{K_1(x/2)}{\sinh(x/2)} .
\end{equation}

\subsection*{7. Cold limit: threshold, peak and plateau}

Let $T\to0$, so that $x\to\infty$ and $N\to0$. Absorption drops out. In the emission term the Gaussian narrows to a delta function,
\begin{equation}
\sqrt{\frac x\pi}\,e^{-xy^2/4k^2}\to2k\,\delta(y),\qquad y=1+k^2-2ku\mu .
\end{equation}
The condition $y=0$ is energy conservation: $\hbar\mathbf q\cdot\mathbf v$ pays for the phonon $\hbar\omega$ and the recoil energy $\hbar^2q^2/2m$. Its solution $\mu=(1+k^2)/(2ku)$ lies between $-1$ and $1$ if $k^2-2ku+1\le0$. This requires $u\ge1$. With $u=\cosh\theta$, $\theta\ge0$, the allowed range is $e^{-\theta}\le k\le e^{\theta}$. The delta function contributes $1/(2ku)$, hence
\begin{equation}
G_0=\int_{e^{-\theta}}^{e^{\theta}}\frac{1+k^2}{2ku^2}\,dk=\frac{\theta}{\cosh^2\theta}+\tanh\theta .
\end{equation}
The term 1 in the numerator stems from $\hbar\omega$ and the term $k^2$ from the recoil. So $F_*\theta/\cosh^2\theta$ is the energy delivered to phonons per unit path, and $F_*\tanh\theta$ is the energy put into random motion per unit path.

\textbf{Peak.} Differentiation with respect to $u$ gives
\begin{equation}
\frac{dG_0}{du}=\frac{2}{\cosh^3\theta}\left(\coth\theta-\theta\right).
\end{equation}
Since $\coth\theta$ falls and $\theta$ rises, there is one zero, at $\coth\theta_*=\theta_*$, which gives $\theta_*=$ 1.1997. There $1/\cosh^2\theta_*=1-1/\theta_*^2$ and $\tanh\theta_*=1/\theta_*$, so
\begin{equation}
G_0(\theta_*)=\theta_*\left(1-\frac1{\theta_*^2}\right)+\frac1{\theta_*}=\theta_* .
\end{equation}
The peak force is $\theta_*F_*$. The drift energy at the peak is $mv^2/2=\hbar\omega\cosh^2\theta_*$, or 3.28 phonon energies.

\textbf{High velocity.} The identity
\begin{equation}
G_0=1+\frac{\theta-\tfrac12-\tfrac12e^{-2\theta}}{\cosh^2\theta}
\end{equation}
shows that the force falls from its peak towards the plateau $F_*$. For large $u$, $\theta\simeq\ln2u$, so the excess over the plateau falls as $(\ln2u-\tfrac12)/u^2$. The part delivered to phonons falls as $\ln(2u)/u^2$, while the recoil part sustains the plateau.

\textbf{Steady states.} For $0<eE<F_*$ the cold relation has one solution, on the rising branch. For $F_*<eE<\theta_*F_*$ it has two, and above $\theta_*F_*$ it has none. If slow changes of $v$ obey $m\,dv/dt=eE-F(v)$ with $F=F_*G_0$, a small deviation from a solution grows where $dF/dv<0$. The falling branch is then unstable.

\subsection*{8. Illustration: a SiO$_2$ gate oxide at MV/cm fields}

Consider a SiO$_2$ gate oxide of thickness 20 nm with a voltage drop of 6 V at 300 K. The field is 3.00 MV/cm. The oxide is represented by a single-mode model with these assumed parameters: $\hbar\omega=$ 0.15 eV, $m/m_e=$ 0.5, $\varepsilon_\infty=$ 2 and $\varepsilon_s=$ 4. The results below belong to this model.

The Fr\"ohlich constant $\alpha=(e^2\kappa/4\pi\varepsilon_0\hbar)\sqrt{m/2\hbar\omega}$ is 1.68. It exceeds 1, so the free reference motion is a further modelling assumption here and does not follow from small coupling. The steady state is assumed to hold throughout the film.

\textbf{Scales.} The parameters give $\kappa=$ 0.250, $v_0=$ 325 km/s and $x=$ 5.80. The plateau field is $F_*/e=$ 3.54 MV/cm, and the cold peak field is $\theta_*F_*/e=$ 4.25 MV/cm.

\textbf{Drift velocity.} The applied field requires $G(u,x)=$ 0.847. A secant iteration on the double integral of Section 6, started from $u=$ 1.1 and $u=$ 1.4, gives $u=$ 1.23, so
\begin{center}
$v=uv_0=$ 400 km/s.
\end{center}
At this velocity the electron crosses the oxide in 50.0 fs. The drift energy $mv^2/2$ is 0.227 eV.

\textbf{Comparison with the two limits.} The cold formula $G_0$ at the same field gives $u=$ 1.12 on its rising branch, which is below the value at 300 K. The low-field slope is $s(x)=$ 0.0262, which corresponds to a mobility of 350 cm$^2$/(V\,s). Extending that mobility to the applied field would overestimate the drift velocity by a factor of 26.2. In this model the velocity at the applied field is therefore set by the full relation and not by the low-field mobility.